# When third-voltage biasing wastes less power than half-voltage biasing: verification in Python

```python
"""
Result under test: in an N x N crossbar of identical cells with odd current
I(v) = I_w sgn(v) |v/V|^n, third-voltage biasing wastes less power than
half-voltage biasing if and only if (N+1)/2 < (3/2)^(n+1).
V: voltage on the selected cell; I_w: its current; n: exponent;
wasted power: static dissipation in all cells but the selected one.
share = 2 is the half-voltage scheme, share = 3 the third-voltage scheme.
The selected cell is the last row and last column (far from the drivers).
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad

V = 3.0                 # V
I_W = 10e-6             # A
n_cell = 8.0
N_ex, N_big = 64, 1024


def power_law(n):
    return lambda v: I_W * np.sign(v) * np.abs(v / V) ** n


def line_voltages(share, N):
    word = np.full(N, V / share)
    bit = np.full(N, V * (1 - 1 / share))
    word[-1], bit[-1] = V, 0.0
    return word, bit


def unselected_currents(share, N, current, strength=1.0):
    word, bit = line_voltages(share, N)
    v = word[:, None] - bit[None, :]
    i = current(v) * strength
    i[-1, -1] = 0.0
    return v, i


def wasted(share, N, current, strength=1.0):
    v, i = unselected_currents(share, N, current, strength)
    return float(np.sum(v * i))


def regulated(share, N, current):
    """Power drawn from V, leaving out the selected cell's own current,
    when inner rails are linear regulators."""
    _, i = unselected_currents(share, N, current)
    top = i[-1, :].sum()
    word_rail = i[:-1, :].sum()
    bit_rail = -i[:, :-1].sum()
    if share == 2:      # both sets of lines hang on one common rail
        inner = [word_rail + bit_rail]
    else:
        inner = [word_rail, bit_rail]
    return V * (top + sum(max(x, 0.0) for x in inner))


def largest_winner(current, cost=wasted, N_max=200):
    wins = [N for N in range(2, N_max)
            if cost(3, N, current) < cost(2, N, current)]
    assert wins == list(range(2, len(wins) + 2))
    assert len(wins) < N_max - 2
    return wins[-1]


# --- main theorem: cell-by-cell sums against the derived ratio
for n in (1.0, 2.0, 3.5, 5.0, 8.0, 9.3):
    cur = power_law(n)
    for N in (2, 3, 7, 20, 75, 76, 150):
        ratio = wasted(3, N, cur) / wasted(2, N, cur)
        assert abs(ratio / ((N + 1) / 2 * (2 / 3) ** (n + 1)) - 1) < 1e-10
    assert largest_winner(cur) == int(np.floor(2 * 1.5 ** (n + 1) - 1))

cell = power_law(n_cell)
I_half, I_third = cell(V / 2), cell(V / 3)
P_half, P_third = wasted(2, N_ex, cell), wasted(3, N_ex, cell)
N_limit = 2 * 1.5 ** (n_cell + 1) - 1
N_win = largest_winner(cell)
ratio_big = wasted(3, N_big, cell) / wasted(2, N_big, cell)
n_need = np.log((N_big + 1) / 2) / np.log(1.5) - 1
for dn, third_wins in ((-0.01, False), (0.01, True)):
    c = power_law(n_need + dn)
    assert (wasted(3, N_big, c) < wasted(2, N_big, c)) == third_wins

# --- linear regulators on the inner rails
N_reg = largest_winner(cell, regulated)
assert N_reg == int(np.floor(1 + 1.5 ** n_cell))
P_reg_half, P_reg_third = regulated(2, N_ex, cell), regulated(3, N_ex, cell)
assert abs(P_reg_half / P_half - 1) < 1e-9
assert abs(P_reg_third / (V * (N_ex - 1) ** 2 * I_third) - 1) < 1e-9

# --- stored data: row and column strong with the rest weak, and the reverse
contrast = 10.0
pattern_ratio = []
for cross, rest, factor in (
        (1.0, 1 / contrast, 1 + (N_ex - 1) / (2 * contrast)),
        (1 / contrast, 1.0, 1 + (N_ex - 1) * contrast / 2)):
    s = np.full((N_ex, N_ex), rest)
    s[-1, :] = cross
    s[:, -1] = cross
    r = wasted(3, N_ex, cell, s) / wasted(2, N_ex, cell, s)
    assert abs(r / (factor * (2 / 3) ** (n_cell + 1)) - 1) < 1e-10
    pattern_ratio.append(r)


# --- resistive lines, each driven at one end, solved self-consistently
def network(share, N, current, r_segment):
    word, bit = line_voltages(share, N)
    ladder = 2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
    ladder[-1, -1] = 1.0
    kernel = r_segment * np.linalg.inv(ladder)
    v0 = word[:, None] - bit[None, :]
    v = v0.copy()
    for _ in range(100):
        i = current(v)
        v_new = v0 - i @ kernel - kernel @ i
        change = np.max(np.abs(v_new - v))
        v = v_new
        if change < 1e-13:
            break
    assert change < 1e-12
    i = current(v)
    source = word @ i.sum(axis=1) - bit @ i.sum(axis=0)
    return source - v[-1, -1] * i[-1, -1], v[-1, -1]


for share, ideal in ((2, P_half), (3, P_third)):
    assert abs(network(share, N_ex, cell, 1e-6)[0] / ideal - 1) < 1e-5
rho, width, height, pitch = 8e-8, 40e-9, 40e-9, 80e-9
r_seg = rho * pitch / (width * height)
P_half_wire, v_sel_half = network(2, N_ex, cell, r_seg)
P_third_wire, v_sel_third = network(3, N_ex, cell, r_seg)

# --- hopping curve with the same currents at V and V/2
T_room, T_hot, d_ox = 300.0, 358.15, 12e-9
u_room = 2 * np.arccosh(2 ** n_cell / 2)


def hopping(u):
    return lambda v: I_W * np.sinh(u * v / V) / np.sinh(u)


hop = hopping(u_room)
assert abs(hop(V / 2) / I_half - 1) < 1e-10
hop_length = 2 * k_B * T_room * u_room * d_ox / (q_e * V)
u_hot = q_e * hop_length * V / (2 * k_B * T_hot * d_ox)
hop_hot = hopping(u_hot)
n_mean, N_hop = [], []
for u, c in ((u_room, hop), (u_hot, hop_hot)):
    mean = np.log(c(V / 2) / c(V / 3)) / np.log(1.5)
    area = quad(lambda s: u * np.exp(s) / np.tanh(u * np.exp(s)),
                np.log(1 / 3), np.log(1 / 2))[0]
    assert abs(area / np.log(1.5) - mean) < 1e-9
    n_mean.append(mean)
    N_hop.append(largest_winner(c))
    assert N_hop[-1] == int(np.floor(2 * 1.5 ** (mean + 1) - 1))
P_third_hop = wasted(3, N_ex, hop)

# --- ohmic leak in parallel with every cell
R_leak = 5e9
N_leak = largest_winner(lambda v: cell(v) + v / R_leak)

# --- self-heating: uniform source in the oxide, both electrodes cold
kappa, side = 1.0, 40e-9
R_th = d_ox / (8 * kappa * side ** 2)
M = 101
h = d_ox / (M + 1)
lap = (2 * np.eye(M) - np.eye(M, k=1) - np.eye(M, k=-1)) / h ** 2
rise = np.linalg.solve(kappa * lap, np.full(M, 1 / (side ** 2 * d_ox)))
assert abs(rise.max() / R_th - 1) < 1e-6
E_full = V / d_ox / 1e8
E_break = 4.0           # MV/cm, rough

print(f"Full voltage {V:.1f} V, current {I_W*1e6:.1f} uA, n = {n_cell:.0f}")
print(f"Current at V/2: {I_half*1e9:.2f} nA; at V/3: {I_third*1e9:.3f} nA")
print(f"Selected-cell power: {V*I_W*1e6:.1f} uW")
print(f"(3/2)^(n+1) = {1.5**(n_cell+1):.2f}; (3/2)^n = {1.5**n_cell:.2f}")
print(f"N = {N_ex}: (N+1)/2 = {(N_ex+1)/2:.1f}")
print(f"Cells at V/2: {2*(N_ex-1)}; cells at V/3: {N_ex**2-1}")
print(f"Wasted power, half scheme: {P_half*1e6:.3f} uW")
print(f"Wasted power, third scheme: {P_third*1e6:.3f} uW")
print(f"Ratio third/half: {P_third/P_half:.4f}")
print(f"Limit on N: {N_limit:.2f}; largest winning N: {N_win}")
print(f"N = {N_big}: ratio third/half {ratio_big:.2f}")
print(f"N = {N_big}: exponent needed {n_need:.2f}")
print("Linear regulators on inner rails (selected cell excluded):")
print(f"  half scheme draws {P_reg_half*1e6:.3f} uW")
print(f"  third scheme draws {P_reg_third*1e6:.2f} uW")
print(f"  largest winning N: {N_reg}")
print(f"Data patterns, strength contrast {contrast:.0f}, N = {N_ex}:")
print(f"  ratio, strong row and column: {pattern_ratio[0]:.3f}")
print(f"  ratio, weak row and column: {pattern_ratio[1]:.2f}")
print(f"Line resistivity {rho*1e8:.1f} uOhm cm, pitch {pitch*1e9:.0f} nm")
print(f"Line width {width*1e9:.0f} nm, height {height*1e9:.0f} nm")
print(f"Resistance per segment: {r_seg:.2f} Ohm")
print("With line resistance (waste in cells and lines):")
print(f"  half scheme {P_half_wire*1e6:.3f} uW")
print(f"  third scheme {P_third_wire*1e6:.3f} uW")
print(f"  ratio third/half {P_third_wire/P_half_wire:.4f}")
print(f"  selected-cell voltage loss, half {1e3*(V-v_sel_half):.2f} mV")
print(f"  selected-cell voltage loss, third {1e3*(V-v_sel_third):.2f} mV")
print("Hopping curve with same currents at V and V/2:")
print(f"  qaV/(2kTd) at {T_room:.0f} K: {u_room:.2f}")
print(f"  hop length {hop_length*1e9:.2f} nm, oxide {d_ox*1e9:.0f} nm")
print(f"  current at V/3: {hop(V/3)*1e9:.2f} nA")
print(f"  third-scheme waste, N = {N_ex}: {P_third_hop*1e6:.2f} uW")
print(f"  ratio third/half, N = {N_ex}: {P_third_hop/P_half:.2f}")
print(f"  mean exponent V/3 to V/2: {n_mean[0]:.2f}")
print(f"  largest winning N: {N_hop[0]}")
print(f"  at {T_hot:.2f} K: qaV/(2kTd) = {u_hot:.2f}")
print(f"  at {T_hot:.2f} K: mean exponent {n_mean[1]:.2f}")
print(f"  at {T_hot:.2f} K: largest winning N {N_hop[1]}")
print(f"Ohmic leak {R_leak/1e9:.0f} GOhm: {V/3/R_leak*1e9:.3f} nA at V/3")
print(f"  largest winning N with leak: {N_leak}")
print(f"Oxide heat conductivity {kappa:.1f} W/(m K), side {side*1e9:.0f} nm")
print(f"Thermal resistance to peak: {R_th/1e6:.3f} K/uW")
print(f"  peak rise, selected cell: {V*I_W*R_th:.1f} K")
print(f"  peak rise, cell at V/2: {V/2*I_half*R_th:.4f} K")
print(f"  peak rise, cell at V/3: {V/3*I_third*R_th:.5f} K")
print(f"Oxide field at V: {E_full:.2f} MV/cm")
print(f"Oxide field at V/2: {E_full/2:.2f}; at V/3: {E_full/3:.2f} MV/cm")
print(f"Rough breakdown field {E_break:.1f} MV/cm; used {E_full/E_break:.2f}")
print("OK")
```

Printed output:

```
Full voltage 3.0 V, current 10.0 uA, n = 8
Current at V/2: 39.06 nA; at V/3: 1.524 nA
Selected-cell power: 30.0 uW
(3/2)^(n+1) = 38.44; (3/2)^n = 25.63
N = 64: (N+1)/2 = 32.5
Cells at V/2: 126; cells at V/3: 4095
Wasted power, half scheme: 7.383 uW
Wasted power, third scheme: 6.241 uW
Ratio third/half: 0.8454
Limit on N: 75.89; largest winning N: 75
N = 1024: ratio third/half 13.33
N = 1024: exponent needed 14.39
Linear regulators on inner rails (selected cell excluded):
  half scheme draws 7.383 uW
  third scheme draws 18.15 uW
  largest winning N: 26
Data patterns, strength contrast 10, N = 64:
  ratio, strong row and column: 0.108
  ratio, weak row and column: 8.22
Line resistivity 8.0 uOhm cm, pitch 80 nm
Line width 40 nm, height 40 nm
Resistance per segment: 4.00 Ohm
With line resistance (waste in cells and lines):
  half scheme 7.381 uW
  third scheme 6.289 uW
  ratio third/half 0.8521
  selected-cell voltage loss, half 5.67 mV
  selected-cell voltage loss, third 5.08 mV
Hopping curve with same currents at V and V/2:
  qaV/(2kTd) at 300 K: 11.09
  hop length 2.29 nm, oxide 12 nm
  current at V/3: 6.15 nA
  third-scheme waste, N = 64: 25.18 uW
  ratio third/half, N = 64: 3.41
  mean exponent V/3 to V/2: 4.56
  largest winning N: 18
  at 358.15 K: qaV/(2kTd) = 9.29
  at 358.15 K: mean exponent 3.82
  at 358.15 K: largest winning N 13
Ohmic leak 5 GOhm: 0.200 nA at V/3
  largest winning N with leak: 67
Oxide heat conductivity 1.0 W/(m K), side 40 nm
Thermal resistance to peak: 0.937 K/uW
  peak rise, selected cell: 28.1 K
  peak rise, cell at V/2: 0.0549 K
  peak rise, cell at V/3: 0.00143 K
Oxide field at V: 2.50 MV/cm
Oxide field at V/2: 1.25; at V/3: 0.83 MV/cm
Rough breakdown field 4.0 MV/cm; used 0.62
OK
```
